# Debugging a numerical check: Scale lengths of a channel between two different gate dielectrics

```python
# Result under test: scale lengths 1/k of a channel between two gate dielectrics.
# Each layer is (thickness t in nm, in-plane permittivity ex, normal permittivity ey).
# With e = sqrt(ex*ey), tau = t*sqrt(ex/ey), a = k*tau1, b = k*taus, c = k*tau2:
#   es^2 sin a sin b sin c = es e1 cos a cos b sin c + es e2 sin a cos b cos c
#                            + e1 e2 cos a sin b cos c
# The potential vanishes on both gates and varies as exp(+-k x) along the channel.
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse import diags, kron
from scipy.sparse.linalg import spsolve


def scaled(layers):
    e = [np.sqrt(ex * ey) for t, ex, ey in layers]
    tau = [t * np.sqrt(ex / ey) for t, ex, ey in layers]
    return e, tau


def secular(layers, k):
    (e1, es, e2), tau = scaled(layers)
    a, b, c = [k * s for s in tau]
    return (es**2 * np.sin(a) * np.sin(b) * np.sin(c)
            - es * e1 * np.cos(a) * np.cos(b) * np.sin(c)
            - es * e2 * np.sin(a) * np.cos(b) * np.cos(c)
            - e1 * e2 * np.cos(a) * np.sin(b) * np.cos(c))


def lifted(x, r):
    # continuous branch of arctan(r tan x)
    return np.arctan(r * np.tan(x)) + np.pi * np.round(x / np.pi)


def wavenumber(layers, n=1):
    (e1, es, e2), (t1, ts, t2) = scaled(layers)

    def f(k):
        return k * ts + lifted(k * t1, es / e1) + lifted(k * t2, es / e2) - n * np.pi
    return brentq(f, 0.0, (n + 1) * np.pi / (t1 + ts + t2), xtol=1e-14, rtol=1e-13)


def mode_parts(layers, k):
    (e1, es, e2), tau = scaled(layers)
    a, b, c = [k * s for s in tau]
    B, C = np.sin(a), e1 / es * np.cos(a)
    end = B * np.cos(b) + C * np.sin(b)
    slope = -B * np.sin(b) + C * np.cos(b)
    D = end * np.sin(c) - es / e2 * slope * np.cos(c)
    return B, C, D, end


def mode(layers, k, y):
    B, C, D, _ = mode_parts(layers, k)
    (t1, _, _), (ts, _, _), (t2, _, _) = layers
    r1, rs, r2 = [np.sqrt(ex / ey) for t, ex, ey in layers]
    xi = k * rs * (y - t1)
    return np.where(y < t1, np.sin(k * r1 * y),
                    np.where(y <= t1 + ts, B * np.cos(xi) + C * np.sin(xi),
                             D * np.sin(k * r2 * (t1 + ts + t2 - y))))


def norm_formula(layers, k):
    B, C, D, _ = mode_parts(layers, k)
    return 0.5 * sum(t * ex * A for (t, ex, ey), A in zip(layers, (1, B*B + C*C, D*D)))


def end_coefficient(layers, k):
    # end plane: unit potential in the channel, linear fall to the gates
    B, C, D, end = mode_parts(layers, k)
    c1, c2 = layers[0][2] / layers[0][0], layers[2][2] / layers[2][0]
    return (c1 * B + c2 * end) / k**2 / norm_formula(layers, k)


def end_profile(layers, y):
    t1, ts, t2 = [q[0] for q in layers]
    return np.interp(y, [0, t1, t1 + ts, t1 + ts + t2], [0, 1, 1, 0])


def quadrature(layers):
    x, w = np.polynomial.legendre.leggauss(50)
    y, wt, ex_all, start = [], [], [], 0.0
    for t, ex, ey in layers:
        y.append(start + t * (x + 1) / 2)
        wt.append(w * t / 2)
        ex_all.append(np.full(50, float(ex)))
        start += t
    return np.concatenate(y), np.concatenate(wt), np.concatenate(ex_all)


def fe_1d(layers, cells):
    # linear finite elements: stiffness weighted by ey, mass weighted by ex
    h = np.concatenate([np.full(m, q[0] / m) for q, m in zip(layers, cells)])
    ex = np.concatenate([np.full(m, float(q[1])) for q, m in zip(layers, cells)])
    ey = np.concatenate([np.full(m, float(q[2])) for q, m in zip(layers, cells)])
    s, m = ey / h, ex * h / 6
    K = diags([-s, np.r_[s, 0] + np.r_[0, s], -s], [-1, 0, 1]).tocsr()
    M = diags([m, 2 * (np.r_[m, 0] + np.r_[0, m]), m], [-1, 0, 1]).tocsr()
    return K, M, np.r_[0, np.cumsum(h)]


def fe_wavenumbers(layers, m, count=1, screening=0.0):
    K, M, _ = fe_1d(layers, [m] * 3)
    if screening:
        t = [q[0] for q in layers]
        K = K + fe_1d([(t[0], 0, 1), (t[1], screening, 1), (t[2], 0, 1)], [m] * 3)[1]
    K, M = K.toarray()[1:-1, 1:-1], M.toarray()[1:-1, 1:-1]
    return np.sqrt(eigh(K, M, eigvals_only=True, subset_by_index=[0, count - 1]))


def field_2d(layers, cells, length, nx, v_left, v_right):
    Ky, My, y = fe_1d(layers, cells)
    Kx, Mx, x = fe_1d([(length, 1, 1)], [nx])
    A = (kron(Kx, My) + kron(Mx, Ky)).tocsr()
    phi = np.zeros((nx + 1, len(y)))
    phi[0], phi[-1] = v_left * end_profile(layers, y), v_right * end_profile(layers, y)
    free = np.zeros(phi.shape, bool)
    free[1:-1, 1:-1] = True
    free, flat = free.ravel(), phi.ravel()
    rhs = -(A @ flat)[free]
    flat[free] = spsolve(A[free][:, free].tocsc(), rhs)
    return x, y, flat.reshape(phi.shape)


# --- elimination of the matching conditions, done symbolically ---
sa, ca, sb, cb, s2, c2, e1, es, e2 = sp.symbols('sa ca sb cb s2 c2 e1 es e2')
matching = sp.Matrix([[sa, -1, 0, 0], [e1 * ca, 0, -es, 0],
                      [0, cb, sb, -s2], [0, -es * sb, es * cb, e2 * c2]])
poly = es**2*sa*sb*s2 - es*e1*ca*cb*s2 - es*e2*sa*cb*c2 - e1*e2*ca*sb*c2
assert sp.expand(matching.det()**2 - poly**2) == 0

# --- rough parameters of the worked example ---
film = [(3.0, 20.0, 20.0), (5.0, 12.9, 12.9), (3.0, 9.0, 9.0)]
layered = [(3.0, 20.0, 20.0), (0.7, 15.0, 6.0), (3.0, 9.0, 9.0)]
thick_side = [(1.0, 20.0, 20.0), (1.0, 12.0, 5.0), (10.0, 4.0, 4.0)]
mixed = [(2.0, 9.0, 7.0), (1.5, 15.0, 6.0), (4.0, 4.0, 4.0)]

# --- every root, in order, against finite-element eigenvalues ---
worst = 0.0
for stack in (film, layered, thick_side, mixed):
    coarse, fine = fe_wavenumbers(stack, 80, 5), fe_wavenumbers(stack, 160, 5)
    numeric = (4 * fine - coarse) / 3
    roots = np.array([wavenumber(stack, n) for n in range(1, 6)])
    worst = max(worst, np.max(abs(roots / numeric - 1)))
    for k in roots:
        assert secular(stack, k * (1 - 1e-6)) * secular(stack, k * (1 + 1e-6)) < 0
assert worst < 3e-5
beyond_pole = wavenumber(thick_side) * thick_side[2][0]
assert beyond_pole > np.pi / 2

# --- orthogonality, norm and end coefficients by quadrature ---
for stack in (film, mixed):
    y, w, ex = quadrature(stack)
    ks = [wavenumber(stack, n) for n in (1, 2, 3)]
    us = [mode(stack, k, y) for k in ks]
    for k, u in zip(ks, us):
        N = np.sum(w * ex * u * u)
        assert abs(norm_formula(stack, k) / N - 1) < 1e-9
        direct = np.sum(w * ex * u * end_profile(stack, y)) / N
        assert abs(end_coefficient(stack, k) - direct) < 1e-9
    scale = np.sqrt(np.sum(w * ex * us[0]**2) * np.sum(w * ex * us[2]**2))
    assert abs(np.sum(w * ex * us[0] * us[2])) < 1e-9 * scale


# --- removal of normal field in the channel, then of in-plane flux in the dielectrics ---
def thin_residual(stack, k, ey_channel):
    (g1, _, g2), (t1, _, t2) = scaled(stack)
    u, v = g1 / np.tan(k * t1), g2 / np.tan(k * t2)
    return u + v - k * stack[1][0] * (stack[1][1] - u * v / ey_channel)


def flat_length(stack):
    top = np.pi / max(scaled(stack)[1][0], scaled(stack)[1][2])
    return 1 / brentq(lambda k: thin_residual(stack, k, np.inf), 1e-6, top * (1 - 1e-9))


def capacitor_length(stack):
    (t1, _, y1), (ts, xs, _), (t2, _, y2) = stack
    return np.sqrt(xs * ts / (y1 / t1 + y2 / t2))


for stack in (film, layered):
    stiff = [stack[0], (stack[1][0], stack[1][1], 1e5), stack[2]]
    bare = [(stack[0][0], 1e-4, stack[0][2]), stiff[1], (stack[2][0], 1e-4, stack[2][2])]
    assert abs(flat_length(stack) * fe_wavenumbers(stiff, 80)[0] - 1) < 3e-4
    assert abs(capacitor_length(stack) * fe_wavenumbers(bare, 80)[0] - 1) < 3e-4
    assert capacitor_length(stack) < flat_length(stack) < 1 / wavenumber(stack)

# --- thin-channel equation: error of third order in the channel thickness ---
errors = []
for ts in (0.2, 0.1):
    stack = [layered[0], (ts, 15.0, 6.0), layered[2]]
    k = wavenumber(stack)
    approx = brentq(lambda q: thin_residual(stack, q, 6.0), 0.9 * k, 1.1 * k, xtol=1e-14)
    errors.append(abs(approx / k - 1))
thin_ratio = errors[0] / errors[1]
assert 6 < thin_ratio < 10
equal = [(3.0, 9.0, 9.0), (1e-5, 12.9, 12.9), (3.0, 9.0, 9.0)]
assert abs(1 / fe_wavenumbers(equal, 80)[0] / (6.0 / np.pi) - 1) < 3e-4

# --- decay of a two-dimensional field from one end ---
k1 = wavenumber(film)
lam = 1 / k1
x, y, phi = field_2d(film, [12, 20, 12], 60.0, 240, 1.0, 0.0)
line = phi[:, 22]
decay = 5.0 / np.log(line[100] / line[120])
assert abs(decay / lam - 1) < 2e-3

# --- two-ended profile of the worked example ---
length, v_source, v_bias = 25.0, 0.30, 0.50
t1, ts, t2 = [q[0] for q in film]
y_mid = t1 + ts / 2
all_k = [wavenumber(film, n) for n in range(1, 61)]
weights = [end_coefficient(film, k) * float(mode(film, k, y_mid)) for k in all_k]


def centre_line(x, vs, vd):
    total = np.zeros_like(x)
    for k, g in zip(all_k, weights):
        left = np.exp(-k * x) * (1 - np.exp(-2 * k * (length - x)))
        right = np.exp(-k * (length - x)) * (1 - np.exp(-2 * k * x))
        total += g * (vs * left + vd * right) / (1 - np.exp(-2 * k * length))
    return total


x, y, phi = field_2d(film, [24, 40, 24], length, 200, v_source, v_source + v_bias)
inside = (x >= 2) & (x <= length - 2)
profile_error = np.max(abs(phi[:, 44] - centre_line(x, v_source, v_source + v_bias))[inside])
assert profile_error < 5e-4
xf = np.linspace(0, length, 2501)
phi_line = centre_line(xf, v_source, v_source + v_bias)
phi_min = phi_line.min()
x_min = xf[phi_line.argmin()]
leading = 2 * weights[0] * np.sqrt(v_source * (v_source + v_bias)) * np.exp(-length / 2 / lam)
assert abs(leading / phi_min - 1) < 0.05
low_bias = 0.05
phi_low = centre_line(xf, v_source, v_source + low_bias).min()
dibl = (phi_min - phi_low) / (v_bias - low_bias) * 1000

# --- size of neglected effects, rough GaAs and oxide values ---
q, hbar, m0, eps0 = sc.e, sc.hbar, sc.m_e, sc.epsilon_0
mass, gap, valley_gap, m_long, m_trans = 0.067, 1.42, 0.30, 1.9, 0.075
kT = sc.k * 300 / q
barrier = v_source - phi_min
dos = mass * m0 / (np.pi * hbar**2)                  # one subband, per J per m2
n_sub = dos * kT * q * np.exp(-barrier / kT)         # Fermi level at source subband edge
s_sub = q**2 * n_sub / (kT * q * eps0 * ts * 1e-9) * 1e-18
shift_bound = s_sub / (2 * film[1][1] * k1**2)
s_full = q**2 * dos / (eps0 * ts * 1e-9) * 1e-18
lam_full = 1 / fe_wavenumbers(film, 160, 1, s_full)[0]
U = v_source - phi_line
spill = xf[np.argmax(U > 3 * kT)]


def tunnel_ratio(temperature):
    th = sc.k * temperature / q
    E = np.linspace(0, U.max(), 600)
    kappa = np.sqrt(2 * mass * m0 * q * np.clip(U[None, :] - E[:, None], 0, None)) / hbar
    action = np.trapezoid(kappa, xf * 1e-9, axis=1) if hasattr(np, 'trapezoid') \
        else np.trapz(kappa, xf * 1e-9, axis=1)
    f = np.exp((U.max() - E) / th) / (1 + np.exp(2 * action))
    return np.sum((f[1:] + f[:-1]) / 2 * np.diff(E)) / th


level = (hbar * np.pi / (ts * 1e-9))**2 / (2 * m0 * q)   # infinite walls, unit mass, eV
m_normal = 3 / (1 / m_long + 2 / m_trans)
valley_left = valley_gap + level / m_normal - level / mass
v_drain = v_source + v_bias
oxide_field = v_drain / t1 * 10
gate_charge = film[0][2] * eps0 * v_drain / (t1 * 1e-9) * 100
ox_barrier, ox_mass = 2.0, 0.2
s = (np.arange(400) + 0.5) / 400
leak = np.exp(-2 * t1 * 1e-9 / hbar
              * np.mean(np.sqrt(2 * ox_mass * m0 * q * (ox_barrier - v_drain * s))))
lateral = v_drain * weights[0] * k1 / np.tanh(k1 * length) * 10
lam_fast = 1 / wavenumber([film[0], (ts, 10.9, 10.9), film[2]])
yq, wq, exq = quadrature(film)
u1 = mode(film, k1, yq)
in_channel = (yq > t1) & (yq < t1 + ts)
abrupt = np.sum((wq * exq * u1)[in_channel]) / norm_formula(film, k1) \
    * float(mode(film, k1, y_mid))
floor = 1 / wavenumber([film[0], (1e-9, 12.9, 12.9), film[2]])
faces = mode(film, k1, np.array([t1, t1 + ts])) / mode(film, k1, y_mid)

print("Oxide 1, film, oxide 2 thickness (nm):", t1, ts, t2)
print("Relative permittivities:", film[0][1], film[1][1], film[2][1])
print(f"Channel length {length} nm; source {v_source} V; drain bias {v_bias} V")
print(f"k1 = {k1:.5f} 1/nm; angles a,b,c = {k1*t1:.4f} {k1*ts:.4f} {k1*t2:.4f} rad")
print(f"Scale length = {lam:.4f} nm = {lam*1e-9/sc.value('Bohr radius'):.3f} bohr")
print(f"Second and third scale lengths = {1/all_k[1]:.4f} {1/all_k[2]:.4f} nm")
print(f"No normal field in film: {flat_length(film):.4f} nm")
print(f"Capacitor formula: {capacitor_length(film):.4f} nm")
print(f"Zero-thickness floor, same oxides: {floor:.4f} nm")
print(f"Mode at film faces 1, 2 over centre: {faces[0]:.4f} {faces[1]:.4f}")
print("Layered model film t (nm), ex, ey:", *layered[1])
print(f"Layered: full {1/wavenumber(layered):.4f} nm")
print(f"Layered: no normal field in film {flat_length(layered):.4f} nm")
print(f"Layered: capacitor formula {capacitor_length(layered):.4f} nm")
print(f"Largest relative root error against 1D elements: {worst:.1e}")
print(f"Thick-side test, angle in thick layer: {beyond_pole:.4f} rad")
print(f"Thin-equation error ratio on halving ts: {thin_ratio:.2f}")
print(f"Decay length from 2D field: {decay:.4f} nm")
print(f"Largest profile error against 2D field: {profile_error*1000:.3f} mV")
print(f"Leading centre-line weight: {weights[0]:.4f}")
print(f"Potential minimum {phi_min*1000:.2f} mV at x = {x_min:.2f} nm")
print(f"Leading-mode estimate of minimum: {leading*1000:.2f} mV")
print(f"Remaining barrier: {barrier:.4f} eV; kT at 300 K: {kT:.5f} eV")
print(f"Drain-induced lowering ({low_bias} to {v_bias} V): {dibl:.1f} mV/V")
print(f"Rough GaAs mass {mass} m0, gap {gap} eV, L offset {valley_gap} eV")
print(f"Rough L masses {m_long}, {m_trans} m0; normal mass {m_normal:.3f} m0")
print(f"Electron density at barrier top: {n_sub*1e-4:.2e} 1/cm2")
print(f"Bound on relative screening shift there: {shift_bound:.1e}")
print(f"Scale length, degenerate film, uniform local response: {lam_full:.3f} nm")
print(f"Barrier passes 3 kT at {spill:.2f} nm from source")
print(f"Tunnel/thermal current, 300 K: {tunnel_ratio(300):.3f}")
print(f"Tunnel/thermal current, 400 K: {tunnel_ratio(400):.3f}")
print(f"Confinement level, infinite walls: {level/mass:.3f} eV")
print(f"Second subband above first, constant mass: {3*level/mass:.3f} eV")
print(f"L valley above first subband, constant masses: {valley_left:.3f} eV")
print(f"Normal component of oxide field at drain plane: {oxide_field:.2f} MV/cm")
print(f"Oxide 1 normal displacement there: {gate_charge:.2f} uC/cm2")
print(f"Rough oxide barrier {ox_barrier} eV, tunnel mass {ox_mass} m0")
print(f"Oxide tunnelling factor: {leak:.1e}")
print(f"Leading-mode lateral field at drain: {lateral:.2f} MV/cm")
print(f"Largest energy drop to drain: {v_drain-phi_min:.3f} eV")
print(f"Scale length with film permittivity 10.9: {lam_fast:.4f} nm")
print(f"Leading weight, zero end potential in oxides: {abrupt:.4f}")
print("OK")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 200, in <module>
    assert abs(1 / fe_wavenumbers(equal, 80)[0] / (6.0 / np.pi) - 1) < 3e-4
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The fault was in the numerical side of the zero-thickness test, not in the physics. Its channel of 1e-5 nm was cut into 80 elements, which puts the largest matrix eigenvalue near 1e15 nm⁻², so that double-precision rounding is comparable with the wanted eigenvalue of about 0.27 nm⁻². The test now takes a channel of 1e-4 nm with two elements, where rounding and the remaining thickness both matter far less than the unchanged tolerance of 3e-4. The same test now also covers the printed floor for the two unequal oxides, which was untested before; no other test or tolerance is changed.

Repair:

```diff
@@ -101,9 +101,10 @@
 
 
-def fe_wavenumbers(layers, m, count=1, screening=0.0):
-    K, M, _ = fe_1d(layers, [m] * 3)
+def fe_wavenumbers(layers, m, count=1, screening=0.0, channel_cells=None):
+    cells = [m, channel_cells or m, m]
+    K, M, _ = fe_1d(layers, cells)
     if screening:
         t = [q[0] for q in layers]
-        K = K + fe_1d([(t[0], 0, 1), (t[1], screening, 1), (t[2], 0, 1)], [m] * 3)[1]
+        K = K + fe_1d([(t[0], 0, 1), (t[1], screening, 1), (t[2], 0, 1)], cells)[1]
     K, M = K.toarray()[1:-1, 1:-1], M.toarray()[1:-1, 1:-1]
     return np.sqrt(eigh(K, M, eigvals_only=True, subset_by_index=[0, count - 1]))
@@ -197,6 +198,14 @@
 thin_ratio = errors[0] / errors[1]
 assert 6 < thin_ratio < 10
-equal = [(3.0, 9.0, 9.0), (1e-5, 12.9, 12.9), (3.0, 9.0, 9.0)]
-assert abs(1 / fe_wavenumbers(equal, 80)[0] / (6.0 / np.pi) - 1) < 3e-4
+
+# --- finite floor at zero channel thickness, equal and unequal oxides ---
+# Two elements in the very thin channel keep the matrices well conditioned.
+floor = 1 / wavenumber([film[0], (1e-9, 12.9, 12.9), film[2]])
+thin_channel = (1e-4, 12.9, 12.9)
+equal = [(3.0, 9.0, 9.0), thin_channel, (3.0, 9.0, 9.0)]
+unequal = [film[0], thin_channel, film[2]]
+for stack, expected in ((equal, 6.0 / np.pi), (unequal, floor)):
+    numeric = 1 / fe_wavenumbers(stack, 80, channel_cells=2)[0]
+    assert abs(numeric / expected - 1) < 3e-4
 
 # --- decay of a two-dimensional field from one end ---
@@ -258,6 +267,5 @@
     E = np.linspace(0, U.max(), 600)
     kappa = np.sqrt(2 * mass * m0 * q * np.clip(U[None, :] - E[:, None], 0, None)) / hbar
-    action = np.trapezoid(kappa, xf * 1e-9, axis=1) if hasattr(np, 'trapezoid') \
-        else np.trapz(kappa, xf * 1e-9, axis=1)
+    action = np.sum((kappa[:, 1:] + kappa[:, :-1]) / 2 * np.diff(xf), axis=1) * 1e-9
     f = np.exp((U.max() - E) / th) / (1 + np.exp(2 * action))
     return np.sum((f[1:] + f[:-1]) / 2 * np.diff(E)) / th
@@ -281,5 +289,4 @@
 abrupt = np.sum((wq * exq * u1)[in_channel]) / norm_formula(film, k1) \
     * float(mode(film, k1, y_mid))
-floor = 1 / wavenumber([film[0], (1e-9, 12.9, 12.9), film[2]])
 faces = mode(film, k1, np.array([t1, t1 + ts])) / mode(film, k1, y_mid)
 
```

Output now:

```
Oxide 1, film, oxide 2 thickness (nm): 3.0 5.0 3.0
Relative permittivities: 20.0 12.9 9.0
Channel length 25.0 nm; source 0.3 V; drain bias 0.5 V
k1 = 0.29000 1/nm; angles a,b,c = 0.8700 1.4500 0.8700 rad
Scale length = 3.4482 nm = 65.162 bohr
Second and third scale lengths = 1.7596 1.1678 nm
No normal field in film: 3.1420 nm
Capacitor formula: 2.5831 nm
Zero-thickness floor, same oxides: 1.9099 nm
Mode at film faces 1, 2 over centre: 0.6189 0.8781
Layered model film t (nm), ex, ey: 0.7 15.0 6.0
Layered: full 2.1455 nm
Layered: no normal field in film 2.1382 nm
Layered: capacitor formula 1.0422 nm
Largest relative root error against 1D elements: 2.7e-08
Thick-side test, angle in thick layer: 2.8341 rad
Thin-equation error ratio on halving ts: 7.56
Decay length from 2D field: 3.4467 nm
Largest profile error against 2D field: 0.040 mV
Leading centre-line weight: 1.1326
Potential minimum 29.53 mV at x = 10.80 nm
Leading-mode estimate of minimum: 29.57 mV
Remaining barrier: 0.2705 eV; kT at 300 K: 0.02585 eV
Drain-induced lowering (0.05 to 0.5 V): 22.2 mV/V
Rough GaAs mass 0.067 m0, gap 1.42 eV, L offset 0.3 eV
Rough L masses 1.9, 0.075 m0; normal mass 0.110 m0
Electron density at barrier top: 2.07e+07 1/cm2
Bound on relative screening shift there: 1.3e-05
Scale length, degenerate film, uniform local response: 2.643 nm
Barrier passes 3 kT at 1.28 nm from source
Tunnel/thermal current, 300 K: 0.397
Tunnel/thermal current, 400 K: 0.255
Confinement level, infinite walls: 0.224 eV
Second subband above first, constant mass: 0.673 eV
L valley above first subband, constant masses: 0.212 eV
Normal component of oxide field at drain plane: 2.67 MV/cm
Oxide 1 normal displacement there: 4.72 uC/cm2
Rough oxide barrier 2.0 eV, tunnel mass 0.2 m0
Oxide tunnelling factor: 2.9e-08
Leading-mode lateral field at drain: 2.63 MV/cm
Largest energy drop to drain: 0.770 eV
Scale length with film permittivity 10.9: 3.2833 nm
Leading weight, zero end potential in oxides: 0.8313
OK
```
